# Why a dry diazonaphthoquinone–novolac film makes little acid: a program that tests the result

```python
# RESULT UNDER TEST: a DNQ/novolac film makes little carboxylic acid when dry.
# Photolysis: DNQ (M) -> ketene (K) + N2. Then ketene + water (W) -> acid (A)
# competes with ketene + phenol OH (P) -> ester (E).
# r = rate constant with water / rate constant with phenol OH.
# Sealed film:      W/W0 = (P/P0)**r,  A + E = M0,  so A <= W0.
# Replenished film: W = W0 always,     A = r W0 ln(P0/(P0-E)),  A + E = M0.
# Densities are in nm^-3; kinetic time is in units of the DNQ bleaching time.
# Molecular energies use parent ketene, water and phenol as small models.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import gamma
from pyscf import gto, scf, mp

# ---------- inputs: rough typical values, chosen for the example ----------
temperature = 296.0          # K
film_density = 1.2           # g/cm3
novolac_fraction = 0.8       # by mass
repeat_mass = 120.0          # g/mol per phenol OH
dnq = 0.40                   # DNQ groups per nm3
uptake = 0.08                # water molecules per nm3 per Torr
humid_torr, dry_torr = 10.0, 0.05
selectivity = 100.0          # assumed r
thickness = 1000.0           # nm
diffusivity = 1.0e-9         # cm2/s, water in film
exposure_time = 0.3          # s
per_cm3_to_per_nm3 = 1e-21
phenol = (film_density * novolac_fraction / repeat_mass
          * const.N_A * per_cm3_to_per_nm3)
humid, dry = uptake * humid_torr, uptake * dry_torr
water_mass_fraction = humid / per_cm3_to_per_nm3 / const.N_A * 18.015 / film_density


# ---------- kinetics integrated from the elementary rate laws ----------
def integrate_exposure(water0, phenol0, r, ketene_speed, replenished=False):
    """ketene_speed: ketene loss rate to phenol at the standard phenol density."""
    k_phenol = ketene_speed / phenol

    def rates(_, y):
        m, k, w, p, _a, _e = y
        to_acid = k_phenol * r * k * w
        to_ester = k_phenol * k * p
        water_change = 0.0 if replenished else -to_acid
        return [-m, m - to_acid - to_ester, water_change, -to_ester,
                to_acid, to_ester]

    sol = solve_ivp(rates, (0, 80), [dnq, 0, water0, phenol0, 0, 0],
                    method="LSODA", rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y


# ---------- derived time-free formulas ----------
def sealed_acid(water0, r):
    ester = brentq(lambda e: water0 * (1 - (1 - e / phenol)**r) + e - dnq,
                   0, dnq, xtol=1e-14)
    return dnq - ester


def replenished_acid(water0, r):
    ester = brentq(lambda e: r * water0 * np.log(phenol / (phenol - e)) + e - dnq,
                   0, dnq, xtol=1e-14)
    return dnq - ester


def initial_fraction(water0, r):
    return r * water0 / (r * water0 + phenol)


for water0 in (dry, humid):
    for r in (0.1, 1.0, selectivity):
        for speed in (0.5, 100.0):
            y = integrate_exposure(water0, phenol, r, speed)
            assert abs(y[4, -1] - sealed_acid(water0, r)) < 1e-6 * dnq
            # the invariant must hold during exposure, not only at its end
            middle = np.argmin(abs(y[0] - dnq / 2))
            assert abs(y[2, middle] / water0
                       - (y[3, middle] / phenol)**r) < 1e-6
            y_open = integrate_exposure(water0, phenol, r, speed, True)
            assert abs(y_open[4, -1] - replenished_acid(water0, r)) < 1e-6 * dnq

# direction of the drift of the acid fraction in a sealed film
for r, sign in ((selectivity, -1), (0.1, 1)):
    measured = integrate_exposure(humid, phenol, r, 10.0)[4, -1] / dnq
    assert sign * (measured - initial_fraction(humid, r)) > 0

# counterfactual: the dry film with every phenol OH removed
no_phenol = integrate_exposure(dry, 0.0, selectivity, 10.0)
assert abs(no_phenol[4, -1] - dry) < 1e-5 * dnq
assert no_phenol[1, -1] > 0.9 * dnq

# water needed for half acid yield in a sealed film
half_water = (dnq / 2) / (1 - (1 - dnq / (2 * phenol))**selectivity)
half_run = integrate_exposure(half_water, phenol, selectivity, 10.0)
assert abs(half_run[4, -1] / dnq - 0.5) < 1e-6

dry_sealed, humid_sealed = sealed_acid(dry, selectivity), sealed_acid(humid, selectivity)
dry_open, humid_open = (replenished_acid(dry, selectivity),
                        replenished_acid(humid, selectivity))
assert dry_open < 0.1 * dnq and humid_sealed > 0.8 * dnq


# ---------- distance from a ketene to its nearest partner ----------
def mean_nearest(density):
    return gamma(4 / 3) * (3 / (4 * np.pi * density))**(1 / 3)


rng = np.random.default_rng(7)
count = 20000
box = (count / dry)**(1 / 3)
tree = cKDTree(rng.random((count, 3)) * box, boxsize=box)
sampled_distance = tree.query(rng.random((count, 3)) * box)[0].mean()
assert abs(sampled_distance / mean_nearest(dry) - 1) < 0.015  # sampling noise

# ---------- water entering through the top surface of an empty film ----------
diffusivity_nm = diffusivity * 1e14
scaled_time = diffusivity_nm * exposure_time / thickness**2
refill = 2 * np.sqrt(scaled_time / np.pi)
relaxation_time = 4 * thickness**2 / (np.pi**2 * diffusivity_nm)
cells = 400
diagonal = np.full(cells, 2.0)
diagonal[0], diagonal[-1] = 1.0, 3.0     # closed substrate, open surface
decay, modes = eigh_tridiagonal(diagonal * cells**2,
                                -np.ones(cells - 1) * cells**2)
numerical_refill = 1 - np.sum(modes.sum(axis=0)**2 / cells
                              * np.exp(-decay * scaled_time))
assert abs(numerical_refill / refill - 1) < 0.005
assert abs(thickness**2 / (diffusivity_nm * decay[0]) / relaxation_time - 1) < 1e-3

# ---------- temperature and entropy estimates ----------
kT = const.k * temperature / const.e
barrier_gap = kT * np.log(selectivity)
warm_selectivity = np.exp(barrier_gap * const.e / (const.k * 310.0))
ketene_mass = 42.037 * const.atomic_mass
standard_density = 1000 * const.N_A      # 1 mol/L in m^-3
thermal_density = (2 * np.pi * ketene_mass * const.k * temperature
                   / const.h**2)**1.5
entropy_cost = kT * (np.log(thermal_density / standard_density) + 2.5)


# ---------- molecules at standard, unrelaxed geometries (angstrom) ----------
def place(a, b, c, length, angle, dihedral):
    """New atom on c, with angle b-c-new and dihedral a-b-c-new in degrees."""
    angle, dihedral = np.radians([angle, dihedral])
    axis = (c - b) / np.linalg.norm(c - b)
    normal = np.cross(b - a, axis)
    normal /= np.linalg.norm(normal)
    side = np.cross(normal, axis)
    return c + length * (-np.cos(angle) * axis + np.sin(angle)
                         * (np.cos(dihedral) * side + np.sin(dihedral) * normal))


def phenyl(oxygen, first_carbon, partner, twist):
    axis = (first_carbon - oxygen) / np.linalg.norm(first_carbon - oxygen)
    side = (partner - oxygen) - np.dot(partner - oxygen, axis) * axis
    side /= np.linalg.norm(side)
    twist = np.radians(twist)
    in_plane = np.cos(twist) * side + np.sin(twist) * np.cross(axis, side)
    centre = first_carbon + 1.395 * axis
    atoms = []
    for k in range(6):
        ray = -np.cos(k * np.pi / 3) * axis + np.sin(k * np.pi / 3) * in_plane
        atoms.append(("C", centre + 1.395 * ray))
        if k:
            atoms.append(("H", centre + 2.480 * ray))
    return atoms


def acetyl_compound(group, acyl_length=1.36):
    carbon = np.zeros(3)
    carbonyl_o = np.array([1.205, 0, 0])
    a, b = np.radians([122.5, 126.0])
    link_o = acyl_length * np.array([np.cos(a), np.sin(a), 0])
    methyl = 1.50 * np.array([np.cos(b), -np.sin(b), 0])
    atoms = [("C", carbon), ("O", carbonyl_o), ("O", link_o), ("C", methyl)]
    atoms += [("H", place(carbonyl_o, carbon, methyl, 1.09, 109.5, d))
              for d in (0, 120, 240)]
    if group == "H":
        atoms.append(("H", place(carbonyl_o, carbon, link_o, 0.97, 106, 0)))
    else:
        first = place(carbonyl_o, carbon, link_o, 1.40, 118, 0)
        atoms += phenyl(link_o, first, carbon, 65)
    return atoms


def energies(atoms):
    """Hartree-Fock and MP2 total energies in eV."""
    molecule = gto.M(atom=[(s, tuple(x)) for s, x in atoms],
                     basis="def2-svp", verbose=0)
    field = scf.RHF(molecule).density_fit()
    hf = field.kernel()
    assert field.converged
    correlation = mp.MP2(field).kernel()[0]
    hartree = const.physical_constants["Hartree energy in eV"][0]
    return np.array([hf, hf + correlation]) * hartree


ketene_atoms = [("C", (0, 0, 0)), ("C", (1.315, 0, 0)), ("O", (2.476, 0, 0)),
                ("H", (-0.523, 0.943, 0)), ("H", (-0.523, -0.943, 0))]
half_angle = np.radians(104.5 / 2)
water_atoms = [("O", (0, 0, 0))] + [
    ("H", (0.958 * np.cos(half_angle), s * 0.958 * np.sin(half_angle), 0))
    for s in (1, -1)]
phenol_o = np.zeros(3)
phenol_h = 0.96 * np.array([np.cos(np.radians(109)), np.sin(np.radians(109)), 0])
phenol_atoms = [("O", phenol_o), ("H", phenol_h)] + phenyl(
    phenol_o, np.array([1.365, 0, 0]), phenol_h, 0)
e_ketene, e_water, e_phenol = map(energies, (ketene_atoms, water_atoms, phenol_atoms))
e_acid = energies(acetyl_compound("H"))
e_ester = energies(acetyl_compound("phenyl"))
acid_reaction = e_acid - e_ketene - e_water
ester_reaction = e_ester - e_ketene - e_phenol
stretch_shift = energies(acetyl_compound("H", 1.38))[1] - e_acid[1]
assert np.all(acid_reaction < -0.5) and np.all(ester_reaction < -0.5)
assert ester_reaction[1] + entropy_cost < 0

# ---------- printed numbers ----------
print(f"temperature: {temperature:.0f} K; film thickness: {thickness:.0f} nm")
print(f"film density: {film_density:.1f} g/cm3; novolac mass fraction: {novolac_fraction:.1f}")
print(f"novolac mass per phenol OH: {repeat_mass:.0f} g/mol")
print(f"phenol OH density P0: {phenol:.2f} nm^-3")
print(f"DNQ density M0: {dnq:.2f} nm^-3")
print(f"water uptake: {uptake:.2f} nm^-3 per Torr")
print(f"humid: {humid_torr:.1f} Torr, W0 = {humid:.3f} nm^-3")
print(f"humid water mass relative to film: {100*water_mass_fraction:.1f} %")
print(f"dry: {dry_torr:.2f} Torr, W0 = {dry:.4f} nm^-3")
print(f"assumed selectivity r: {selectivity:.0f}")
for name, water0, closed, opened in (("dry", dry, dry_sealed, dry_open),
                                     ("humid", humid, humid_sealed, humid_open)):
    print(f"{name}: phenol OH per water: {phenol/water0:.1f}")
    print(f"{name}: water per DNQ: {water0/dnq:.3f}")
    print(f"{name}: initial acid fraction f: {100*initial_fraction(water0, selectivity):.2f} %")
    print(f"{name}, sealed: acid {100*closed/dnq:.2f} %, ester {100*(1-closed/dnq):.2f} % of DNQ")
    print(f"{name}, replenished: acid {100*opened/dnq:.2f} %, ester {100*(1-opened/dnq):.2f} % of DNQ")
    print(f"{name}, sealed: phenol OH consumed: {100*(dnq-closed)/phenol:.2f} %")
for r in (1.0, 10.0, 100.0, 1000.0):
    print(f"r = {r:.0f}, sealed acid: dry {100*sealed_acid(dry, r)/dnq:.3f} %, "
          f"humid {100*sealed_acid(humid, r)/dnq:.2f} %")
    print(f"r = {r:.0f}, replenished acid: dry {100*replenished_acid(dry, r)/dnq:.3f} %, "
          f"humid {100*replenished_acid(humid, r)/dnq:.2f} %")
print(f"dry, no phenol: acid {100*no_phenol[4,-1]/dnq:.2f} %, ketene left {100*no_phenol[1,-1]/dnq:.2f} %")
print(f"half acid yield, sealed: W0 = {half_water:.3f} nm^-3, {half_water/uptake:.2f} Torr")
print(f"mean distance to nearest water, dry: {mean_nearest(dry):.2f} nm")
print(f"same distance from random placement: {sampled_distance:.2f} nm")
print(f"mean distance to nearest water, humid: {mean_nearest(humid):.2f} nm")
print(f"mean distance to nearest phenol OH: {mean_nearest(phenol):.2f} nm")
print(f"water diffusivity: {diffusivity:.1e} cm2/s; exposure: {exposure_time:.1f} s")
print(f"water relaxation time of film: {relaxation_time:.2f} s")
print(f"refill of an empty film during exposure: {100*refill:.1f} % of W0")
print(f"free-energy barrier gap equivalent to r: {barrier_gap:.3f} eV")
print(f"r at 310 K if that gap is a fixed energy: {warm_selectivity:.1f}")
print(f"ketene + water -> acetic acid, HF: {acid_reaction[0]:.2f} eV")
print(f"ketene + water -> acetic acid, MP2: {acid_reaction[1]:.2f} eV")
print(f"ketene + phenol -> phenyl acetate, HF: {ester_reaction[0]:.2f} eV")
print(f"ketene + phenol -> phenyl acetate, MP2: {ester_reaction[1]:.2f} eV")
print(f"acid energy shift, acyl C-O 1.36 to 1.38 angstrom: {stretch_shift:.3f} eV")
print(f"ketene translational entropy times T at 1 mol/L: {entropy_cost:.2f} eV")
print("done: every assertion held")
```

Printed output:

```
temperature: 296 K; film thickness: 1000 nm
film density: 1.2 g/cm3; novolac mass fraction: 0.8
novolac mass per phenol OH: 120 g/mol
phenol OH density P0: 4.82 nm^-3
DNQ density M0: 0.40 nm^-3
water uptake: 0.08 nm^-3 per Torr
humid: 10.0 Torr, W0 = 0.800 nm^-3
humid water mass relative to film: 2.0 %
dry: 0.05 Torr, W0 = 0.0040 nm^-3
assumed selectivity r: 100
dry: phenol OH per water: 1204.4
dry: water per DNQ: 0.010
dry: initial acid fraction f: 7.67 %
dry, sealed: acid 1.00 %, ester 99.00 % of DNQ
dry, replenished: acid 7.95 %, ester 92.05 % of DNQ
dry, sealed: phenol OH consumed: 8.22 %
humid: phenol OH per water: 6.0
humid: water per DNQ: 2.000
humid: initial acid fraction f: 94.32 %
humid, sealed: acid 92.54 %, ester 7.46 % of DNQ
humid, replenished: acid 94.33 %, ester 5.67 % of DNQ
humid, sealed: phenol OH consumed: 0.62 %
r = 1, sealed acid: dry 0.083 %, humid 14.24 %
r = 1, replenished acid: dry 0.087 %, humid 14.69 %
r = 10, sealed acid: dry 0.577 %, humid 58.79 %
r = 10, replenished acid: dry 0.859 %, humid 62.78 %
r = 100, sealed acid: dry 1.000 %, humid 92.54 %
r = 100, replenished acid: dry 7.950 %, humid 94.33 %
r = 1000, sealed acid: dry 1.000 %, humid 99.18 %
r = 1000, replenished acid: dry 45.931 %, humid 99.40 %
dry, no phenol: acid 1.00 %, ketene left 99.00 %
half acid yield, sealed: W0 = 0.203 nm^-3, 2.54 Torr
mean distance to nearest water, dry: 3.49 nm
same distance from random placement: 3.49 nm
mean distance to nearest water, humid: 0.60 nm
mean distance to nearest phenol OH: 0.33 nm
water diffusivity: 1.0e-09 cm2/s; exposure: 0.3 s
water relaxation time of film: 4.05 s
refill of an empty film during exposure: 19.5 % of W0
free-energy barrier gap equivalent to r: 0.117 eV
r at 310 K if that gap is a fixed energy: 81.2
ketene + water -> acetic acid, HF: -1.89 eV
ketene + water -> acetic acid, MP2: -1.89 eV
ketene + phenol -> phenyl acetate, HF: -1.53 eV
ketene + phenol -> phenyl acetate, MP2: -1.67 eV
acid energy shift, acyl C-O 1.36 to 1.38 angstrom: 0.014 eV
ketene translational entropy times T at 1 mol/L: 0.39 eV
done: every assertion held
```
